# Low-temperature specific heat of flexural and in-plane modes in two-dimensional crystals

When the heat capacity of a suspended monolayer is computed from interatomic force constants, one has to decide how the out-of-plane branch is treated near the zone centre: impose the quadratic dispersion that rotational invariance requires of an unstressed sheet, or accept the linear term that a truncated set of force constants may leave behind. The choice settles the power of temperature in the limit $T\to0$: a quadratic branch gives a heat capacity proportional to $T$, a linear branch one proportional to $T^2$. At higher temperatures a weak linear term changes the heat only slightly, by an amount derived below. The out-of-plane branch matters because, for the WSe$_2$ monolayer treated here, it carries 95 % of the acoustic heat at 1 K.

## The modes

Consider a free-standing crystal sheet of mass per area $\rho$, without tension, with height $h(\mathbf r,t)$ and in-plane displacement $\mathbf u(\mathbf r,t)$. The sheet has a mirror plane, so terms linear in $h$ and linear in $\mathbf u$ do not mix in the quadratic energy. Tilting the sheet rigidly costs nothing, hence the energy cannot contain $(\nabla h)^2$, and height enters first through curvature. For an elastically isotropic sheet, which hexagonal symmetry ensures at this order, the potential energy is

$$
E=\int d^2r\left[\tfrac12\kappa(\nabla^2h)^2+\tfrac12\lambda u_{ii}^2+\mu u_{ij}u_{ij}\right],\qquad u_{ij}=\tfrac12(\partial_iu_j+\partial_ju_i).
$$

Here $\kappa$ is the bending rigidity, $\lambda$ and $\mu$ are the two-dimensional Lamé constants, and repeated indices are summed. A Gaussian-curvature term is omitted because it reduces to a boundary term.

Varying $h$ and integrating by parts twice gives $\rho\ddot h=-\kappa\nabla^4h$. A plane wave of wavevector $q$ and frequency $\omega$ then obeys $\rho\omega^2=\kappa q^4$, or

$$
\omega=\alpha q^2,\qquad \alpha=\sqrt{\kappa/\rho}.
$$

For the in-plane motion the stress is $\sigma_{ij}=\lambda\delta_{ij}u_{kk}+2\mu u_{ij}$, and $\rho\ddot u_i=\partial_j\sigma_{ij}$ becomes

$$
\rho\ddot{\mathbf u}=(\lambda+\mu)\nabla(\nabla\cdot\mathbf u)+\mu\nabla^2\mathbf u .
$$

With $\mathbf u$ along $\mathbf q$ both terms act, and $\rho\omega^2=(\lambda+2\mu)q^2$. With $\mathbf u$ perpendicular to $\mathbf q$ the divergence vanishes, and $\rho\omega^2=\mu q^2$. So $\omega=v_Lq$ and $\omega=v_Tq$, with $v_L^2=(\lambda+2\mu)/\rho$ and $v_T^2=\mu/\rho$.

The constants follow from the two-dimensional Young modulus $Y$ and Poisson ratio $\nu$. Under uniaxial stress $\sigma_{yy}=0$, so $\nu=-u_{yy}/u_{xx}=\lambda/(\lambda+2\mu)$. Then $Y=\sigma_{xx}/u_{xx}=(\lambda+2\mu)-\lambda\nu=(\lambda+2\mu)(1-\nu^2)$. Since $2\mu=(\lambda+2\mu)(1-\nu)$, it follows that $\mu=Y/[2(1+\nu)]$.

## First derivation: counting modes in frequency

A harmonic mode has mean energy $\hbar\omega\left[\tfrac12+1/(e^x-1)\right]$, with $x=\hbar\omega/k_BT$. The area is held fixed, so $\omega$ does not change with $T$ and the zero-point part drops out of the derivative. Using $dx/dT=-x/T$ and $\hbar\omega=xk_BT$, the heat capacity of the mode is

$$
\hbar\omega\,\frac{e^x}{(e^x-1)^2}\,\frac{x}{T}=k_Bf(x),\qquad f(x)=\frac{x^2e^x}{(e^x-1)^2}.
$$

The function $f$ tends to 1 for $x\to0$ and falls as $x^2e^{-x}$ for large $x$.

In a large sheet the allowed wavevectors have density $1/(2\pi)^2$ per area. The number of modes per area below $q$, in one branch, is therefore $\pi q^2/(2\pi)^2=q^2/4\pi$. Substituting each dispersion and differentiating with respect to $\omega$ gives the densities of states

$$
\frac{q^2}{4\pi}=\frac{\omega}{4\pi\alpha}\;\Rightarrow\; g_f=\frac1{4\pi\alpha},\qquad
\frac{q^2}{4\pi}=\frac{\omega^2}{4\pi v^2}\;\Rightarrow\; g_v=\frac{\omega}{2\pi v^2}.
$$

This is where the two temperature laws part. Modes up to about $k_BT/\hbar$ are excited, and each contributes about $k_B$. Their number grows as $T$ for flexure and as $T^2$ for sound.

The prefactors need $\int_0^\infty x^pf\,dx$. Differentiating $1/(e^x-1)=\sum_{n\ge1}e^{-nx}$ gives $e^x/(e^x-1)^2=\sum_n n e^{-nx}$, so for $p>-1$

$$
\int_0^\infty x^pf(x)\,dx=\sum_{n\ge1}n\,\frac{\Gamma(p+3)}{n^{p+3}}=\Gamma(p+3)\,\zeta(p+2).
$$

For $p=0$ this is $2\zeta(2)=\pi^2/3$; for $p=1$ it is $6\zeta(3)$.

At low temperature the factor $f$ cuts off the integral far below the top of each branch, and the upper limit may be taken to infinity. With $d\omega=(k_BT/\hbar)dx$, the flexural heat capacity per area is

$$
C_f=\frac{k_B}{4\pi\alpha}\,\frac{k_BT}{\hbar}\,\frac{\pi^2}{3}
=\frac{\pi k_B^2T}{12\hbar\alpha}.
$$

An in-plane branch has one more factor of $\omega$, hence one more factor of $k_BT/\hbar$. Adding both branches gives

$$
C_i=\sum_{v=v_L,v_T}\frac{k_B}{2\pi v^2}\left(\frac{k_BT}{\hbar}\right)^2 6\zeta(3)
=\frac{3\zeta(3)k_B^3T^2}{\pi\hbar^2}\,S,\qquad S=\frac1{v_L^2}+\frac1{v_T^2}.
$$

Division by $\rho$ turns either into a specific heat per mass.

## Second derivation: the free energy as a sum over exponentials

The second route starts from the partition function and uses neither $f$ nor a density of states. One mode has $Z=e^{-x/2}/(1-e^{-x})$ and free energy $-k_BT\ln Z=\tfrac12\hbar\omega+k_BT\ln(1-e^{-x})$. Expanding $-\ln(1-z)=\sum_{n\ge1}z^n/n$ with $z=e^{-x}$, and summing over wavevectors, gives the free energy per area of one branch:

$$
F=F_0-k_BT\sum_{n\ge1}\frac1n\,K\!\left(\frac{n\hbar}{k_BT}\right),\qquad
K(s)=\int\frac{d^2q}{(2\pi)^2}\,e^{-s\omega(q)}.
$$

The constant $F_0$ is the zero-point energy. All terms of the sum are positive, so the order of sum and integral may be exchanged.

For flexure $K$ is a Gaussian integral. Since $\int d^2q\,e^{-s\alpha q^2}=\pi/(s\alpha)$, one has $K_f(s)=1/(4\pi\alpha s)$. For sound, $\int_0^\infty q\,e^{-svq}dq=1/(sv)^2$, so $K_v(s)=1/(2\pi v^2s^2)$. Inserting $s=n\hbar/k_BT$,

$$
F_f-F_0=-\frac{k_B^2T^2}{4\pi\hbar\alpha}\sum_n\frac1{n^2}=-\frac{\pi k_B^2T^2}{24\hbar\alpha},\qquad
F_v-F_0=-\frac{k_B^3T^3}{2\pi\hbar^2v^2}\sum_n\frac1{n^3}=-\frac{\zeta(3)k_B^3T^3}{2\pi\hbar^2v^2}.
$$

The entropy per area is $s=-\partial F/\partial T$:

$$
s_f=\frac{\pi k_B^2T}{12\hbar\alpha},\qquad s_v=\frac{3\zeta(3)k_B^3T^2}{2\pi\hbar^2v^2}.
$$

The heat capacity is $C=T\,\partial s/\partial T$. The flexural entropy is linear in $T$, so $C_f=s_f$. The in-plane entropy is quadratic, so $C_v=2s_v$. Summing the latter over $v_L$ and $v_T$ reproduces $C_i$. Both entropies vanish at $T=0$, as they must for a non-degenerate ground state.

## Numbers for a suspended WSe$_2$ monolayer

Take rough typical parameters: lattice constant $a=0.33$ nm, $\kappa=12$ eV, $Y=120$ N/m, $\nu=0.2$ and a cell mass of 342 u. The cell area $\sqrt3a^2/2=0.0943$ nm$^2$ gives $\rho=6.02$ mg/m$^2$. Then $\alpha=\sqrt{\kappa/\rho}=0.565$ mm$^2$/s. The moduli $\lambda+2\mu=120/0.96=125$ N/m and $\mu=120/2.4=50$ N/m give $v_L=4.56$ km/s, $v_T=2.88$ km/s and $S=0.169$ s$^2$/km$^2$. In SI units,

$$
\frac{C_f}{T}=\frac{\pi(1.381\times10^{-23})^2}{12(1.055\times10^{-34})(5.65\times10^{-7})}=8.37\times10^{-7},
$$

that is, 0.837 $\mu$J/(m$^2$ K$^2$). The in-plane coefficient is $C_i/T^2=0.0458$ $\mu$J/(m$^2$ K$^3$).

At 1 K the two parts are 0.837 and 0.046 $\mu$J/(m$^2$ K). At 10 K they are 8.37 and 4.58, together 13.0 $\mu$J/(m$^2$ K), or 2.15 J/(kg K). The total is then no pure power: its logarithmic slope at 10 K is $(8.37+2\times4.58)/12.95\approx1.35$. A measured slope between 1 and 2 can thus come from ordinary flexural and in-plane branches together.

Setting $C_f=C_i$ gives the crossing temperature

$$
T_\times=\frac{\pi^2\hbar}{36\zeta(3)k_B\alpha S}=18.3\ \text{K}.
$$

Below it flexure dominates, although it has one branch against two, because its constant density of states supplies more modes at low frequency.

## What each derivation assumes

Both derivations assume independent harmonic modes, a continuum of wavevectors, and dispersions that keep their long-wave form up to frequencies of several $k_BT/\hbar$. They differ in what they need to know about the spectrum. The first needs the density of states at each frequency. The second needs only $K(s)=\int g(\omega)e^{-s\omega}d\omega$, a smooth average of it, and delivers free energy and entropy directly. The first is the more convenient when the dispersion is altered, because the change in $g$ shows which modes are affected. The shared assumptions can be relaxed one at a time.

**No tension.** A tension $\tau$ adds $\tfrac12\tau(\nabla h)^2$ to the energy density, so that $\omega^2=\alpha^2q^4+c^2q^2$ with $c^2=\tau/\rho$. Solving the quadratic equation for $q^2$ gives $q^2=[-c^2+\sqrt{c^4+4\alpha^2\omega^2}]/2\alpha^2$, and therefore

$$
g=\frac1{4\pi}\frac{dq^2}{d\omega}=\frac1{4\pi\alpha}\,\frac{y}{\sqrt{1+y^2}},\qquad y=\frac{2\alpha\omega}{c^2}.
$$

Define $T_\tau=\hbar c^2/(k_B\alpha)$. For $T\gg T_\tau$ the missing modes lie at $x\ll1$, where $f\approx1$. The loss is then

$$
\Delta C=\frac{k_B}{4\pi\alpha}\frac{c^2}{2\alpha}\int_0^\infty\!\left(1-\frac{y}{\sqrt{1+y^2}}\right)dy=\frac{k_Bc^2}{8\pi\alpha^2},
\qquad \frac{\Delta C}{C_f}=\frac{3T_\tau}{2\pi^2T}.
$$

The integral equals 1, since $y-\sqrt{1+y^2}$ runs from $-1$ to 0. For $T\ll T_\tau$ the thermal modes have $y\ll1$ and $g\to\omega/(2\pi c^2)$. Flexure then behaves as a sound branch of speed $c$, with $C=3\zeta(3)k_B^3T^2/(\pi\hbar^2c^2)$. Direct integration of the full dispersion agreed with the two limiting results within 1 % at $T=100\,T_\tau$ (for the loss) and at $T=T_\tau/100$ (for the heat). A spurious linear term in computed force constants, if it makes $\omega^2$ larger by $c^2q^2$, has this same effect.

For $\tau=0.1$ N/m, $T_\tau=0.22$ K. The flexural heat, relative to its tension-free value, is lower by 3.3 % at 1 K and by 0.34 % at 10 K.

**A continuum of wavevectors.** A simply supported square plate of side $L$ has modes $\sin(m\pi X/L)\sin(n\pi Y'/L)$, where $X,Y'$ are the coordinates and $m,n\ge1$, with $\omega=\alpha(\pi/L)^2(m^2+n^2)$. Let $q_T=\sqrt{k_BT/\hbar\alpha}$ be the thermal wavevector, so that $x=(\pi/Lq_T)^2(m^2+n^2)$. The sum over all integer pairs equals four times the wanted sum, plus the two axes, minus the origin, which the axes count twice. Hence

$$
\sum_{m,n\ge1}f=\tfrac14\Big(\sum_{\text{all}}f-2\sum_{\text{axis}}f+f(0)\Big).
$$

For $Lq_T\gg1$ the sums over all integers may be replaced by integrals. The first gives $(Lq_T/\pi)^2\pi\int_0^\infty f\,dx=\pi L^2q_T^2/3$. The second gives $2(Lq_T/\pi)I$ with

$$
I=\int_0^\infty f(y^2)\,dy=\tfrac12\int_0^\infty x^{-1/2}f\,dx=\tfrac12\Gamma(\tfrac52)\zeta(\tfrac32).
$$

The heat capacity of the whole plate is therefore

$$
k_B\left[\frac{\pi L^2q_T^2}{12}-\frac{Lq_TI}{\pi}+\frac14\right].
$$

The first term is the linear law times the area. The second removes a share proportional to $1/(Lq_T)$, because a supported edge excludes modes with $m=0$ or $n=0$. For $L=1$ $\mu$m at 1 K, a sum over $1100^2$ modes agreed with this formula to one part in $10^7$; the heat is 0.44 % below the area term. The lowest mode corresponds to 0.085 mK. Because the edge share falls only as $T^{-1/2}$, the area term alone is reached slowly: the heat is 8.5 % below it at thirty times that temperature, 15 % below at ten times, and 43 % below at the temperature of the lowest mode, where the three-term formula still matches the mode sum to about one part in $10^5$.

**Long-wave dispersion.** Let the atoms form a triangular lattice, with curvature given by the discrete Laplacian over six neighbours. Expanding its cosines to fourth order gives $\omega=\alpha q^2(1-q^2a^2/16)$. To the same order $q^2=\omega/\alpha+a^2\omega^2/(16\alpha^2)$, and the density of states is multiplied by $1+a^2\omega/(8\alpha)$. The relative excess of heat is

$$
\frac{a^2q_T^2}{8}\,\frac{6\zeta(3)}{\pi^2/3}.
$$

At 10 K, $q_T=1.52$ nm$^{-1}$ and this is $(0.252/8)(7.21/3.29)=6.9$ %. The full lattice sum gives 8.1 %, the difference being higher orders of the expansion. At 1 K the sum gives 0.70 %. For the in-plane branches, a lattice of central springs with the same $S$ gives an excess of 0.03 % at 1 K and 3.4 % at 10 K. Between 1 and 2 K the exponents of the lattice sums are 1.010 and 2.001. The lattice heats cross at 18.8 K instead of 18.3 K. These figures size the effect in this one-layer lattice model only, and they probably understate it for WSe$_2$. The Se–W–Se sandwich also has rotary inertia $J$ and a finite shear stiffness $G$ between its planes, which give $\omega\approx\alpha q^2[1-\tfrac12(J/\rho+\kappa/G)q^2]$. With rough inputs (Se planes 0.167 nm from the mid-plane, and $G=J\omega_E^2$ for a shear mode near 22 meV) the coefficient of $q^2$ is 0.018 nm$^2$, against $a^2/16=0.007$ nm$^2$. The flexural excess is then about 2 % at 1 K and 18 % at 10 K, and the crossing moves to about 21 K. The values quoted for 10 K are therefore those of the long-wave laws and may lie more than 10 % below the heat of the real sheet.

**Harmonic modes.** A single plane wave bends the sheet in one direction only, and a free sheet removes its stretching entirely by in-plane displacement. Waves of height $h$ crossing in different directions create Gaussian curvature and leave a strain of order $(qh)^2$ that cannot be relaxed. Its cost per area is of order $Yq^4h^4$ (for two perpendicular waves, $Yq^4h^4/32$), against the bending energy $\kappa q^4h^2$. The ratio is $Y\langle h^2\rangle/\kappa$. Including zero-point motion, waves between $q_T$ and the zone edge give $5\times10^{-4}$ at 1 K. For longer waves the classical estimate $\langle h^2\rangle\approx k_BT/(4\pi\kappa q^2)$ makes the ratio reach one at $q_*^2=Yk_BT/(4\pi\kappa^2)$. Since $q_T^2$ is also proportional to $T$, the share of flexural heat below $q_*$ is independent of temperature, about $5\times10^{-5}$ here. These are order-of-magnitude estimates and do not replace a theory of the renormalized rigidity.

**No other carriers of heat.** If all six optical modes are placed at a rough lowest energy of 20 meV, they add $3\times10^{-6}$ of the acoustic heat at 10 K. Holes, if the sheet is doped, matter more. With a constant density of states $D$, excitations on both sides of the Fermi level hold the energy $2D\int_0^\infty\varepsilon\,d\varepsilon/(e^{\varepsilon/k_BT}+1)=\pi^2D(k_BT)^2/6$, so their heat capacity is $\pi^2Dk_B^2T/3$, also linear in $T$. For two spin-valley states of mass $m$, $D=m/(\pi\hbar^2)$, and the ratio to $C_f$ is $4m\alpha/\hbar$. With $m=0.4\,m_e$ this is 0.8 %. It does not depend on the hole density while the holes are degenerate; at $10^{13}$ cm$^{-2}$ their Fermi temperature is about 700 K. A gate across a vacuum gap cannot supply that many: the field $ne/\varepsilon_0$ would be 1.8 V/nm, beyond practical breakdown, and its pull would put the sheet under strong tension. At $10^{11}$ cm$^{-2}$ the field is a hundred times smaller, but the Fermi temperature is only 7 K, and the linear hole term holds only well below it. A linear term alone therefore does not identify flexural modes; its size must also fit.

**Real devices.** The elastic parameters above are rough, $\kappa$ included; because $C_f\propto\kappa^{-1/2}$, a 20 % change in $\kappa$ moves $C_f$ by about 10 %. A suspended flake may be under tension. The 0.1 N/m used here corresponds to an equal biaxial strain of $\tau(1-\nu)/Y\approx0.07$ %, and its effect is the few per cent found above. A tighter flake departs further: at 0.3, 0.5 and 1 N/m the flexural heat at 1 K is lower by 9 %, 15 % and 26 %, with $T_\tau=0.67$, 1.1 and 2.2 K. A flake lying on a substrate breaks the model more severely. If a rigid support adds a restoring force, $\omega^2=\omega_0^2+\alpha^2q^4$, and the flexural heat is exponentially small once $k_BT\ll\hbar\omega_0$. In that limit, with the in-plane modes left untouched, the sheet's heat at 10 K would fall from 13.0 to 4.6 $\mu$J/(m$^2$ K). The limit needs a stiff support: integrating this dispersion gives a total of 6.6 $\mu$J/(m$^2$ K) for $\hbar\omega_0=4$ meV and 4.7 for 8 meV. The linear law should be used for the flexural part of the heat of suspended sheets, at temperatures well above $T_\tau$ and the mode spacing, and low enough that the lattice correction is acceptable; the in-plane part must be added to obtain the total. The main values are in the numerical output below.

## Computed results

```
WSe2 monolayer, rough typical parameters
lattice constant a = 0.33 nm
bending rigidity kappa = 12.0 eV
2D Young modulus Y = 120 N/m
Poisson ratio = 0.20
cell mass = 342 u
cell area = 0.09431 nm^2
areal density rho = 6.022 mg/m^2
alpha = 0.5651 mm^2/s
lambda+2mu = 125.0 N/m
mu = 50.0 N/m
vL = 4.556 km/s
vT = 2.882 km/s
S = 0.1686 s^2/km^2
integral J2 = 3.289868
integral J3 = 7.212341
flexural C/T = 0.8375 uJ/(m^2 K^2)
in-plane C/T^2 = 0.04580 uJ/(m^2 K^3)
T (K), flexural, in-plane, total in uJ/(m^2 K):
     1  0.8375  0.0458  0.8833
     2  1.6749  0.1832  1.8582
     5  4.1874  1.1450  5.3324
    10  8.3747  4.5800  12.9548
total at 10 K per mass = 2.151 J/(kg K)
crossing of the laws = 18.29 K
crossing of lattice sums = 18.83 K
thermal flexural q at 10 K = 1.522 nm^-1
lattice exponent 1-2 K, flexural = 1.0103
lattice exponent 1-2 K, in-plane = 2.0013
lattice excess at 1 K, flexural = 0.701 %
lattice excess at 1 K, in-plane = 0.030 %
lattice excess at 10 K, flexural = 8.061 %
lattice excess at 10 K, in-plane = 3.428 %
assumed tension = 0.10 N/m
tension temperature T_tau = 0.2245 K
flexural loss by tension at 1 K = 3.318 %
flexural loss by tension at 10 K = 0.340 %
plate side = 1.0 um
lowest plate mode hbar omega/kB = 0.0852 mK
edge loss of flexural heat at 1 K = 0.438 %
assumed optical energy = 20 meV
optical/acoustic heat at 10 K = 3.04e-06
hole density = 1.0e+13 cm^-2
hole mass = 0.40 m_e
hole Fermi temperature = 694 K
hole/flexural heat = 0.781 %
anharmonic ratio Y<h^2>/kappa at 1 K = 5.33e-04
heat fraction of strongly coupled waves = 4.68e-05
```
